\section*{Why Interface Charges Scatter Inversion Electrons Less at High Carrier Density}

\section{Definitions and conventions}

The oxide fills $z<0$ and Si(100) fills $z>0$, with relative permittivities $\varepsilon_{ox}$ and $\varepsilon_s$. Single charges of areal density $N_i$ sit at random, uncorrelated positions in the plane $z=0$. Electrons of areal density $n$ are all placed in the lowest subband, with in-plane mass $m$, normal mass $m_z$ and degeneracy $g=4$ (two spins, two valleys). Energies $E=\hbar^2k^2/2m$ are measured from the subband edge, $\mu_c$ is the chemical potential, $f(E)$ the Fermi function and $\mu$ the mobility. SI formulas are used, with $e>0$ and
\begin{equation}
\kappa=\frac{\varepsilon_s+\varepsilon_{ox}}2,\qquad C=\frac{e^2}{2\varepsilon_0\kappa},\qquad D=\frac{gm}{2\pi\hbar^2}=\frac{2m}{\pi\hbar^2}.
\end{equation}
$D$ is the density of states. The matrix element $U(q)$ for in-plane momentum transfer $\hbar q$ is an energy times an area. Its sign is dropped, because Born rates contain $U^2$. Screening is static and linear (random-phase approximation), scattering is elastic and intravalley, and the oxide is thick enough for the gate to play no part.

\section{What happens}

The results below are for a one-subband model in the Born approximation. In a real Si(100) layer at 300~K and $10^{12}\,\mathrm{cm^{-2}}$, most electrons occupy higher subbands. The 300~K numbers therefore show how the mechanisms compete; they do not predict the mobility of a device.

At room temperature, added electrons screen interface charge better, mainly until the gas becomes degenerate. The density response of the single subband then saturates, and screening improves only slowly, as the layer thins. Density acts by two further routes: the carriers become faster, which weakens scattering, and the layer is pressed towards the charges, which strengthens it. In the example below, the mobility limited by interface charge rises 2.2-fold at 300~K between $10^{12}$ and $10^{13}\,\mathrm{cm^{-2}}$. At 1~K its Born value rises 3.7-fold although the response that screens has stopped growing. As shown below, the growth of screening is needed for the rise in the first case (for the depletion charge of the example, not for twice that value), but not in the second.

\section{The matrix element}

\subsection{Layer thickness}

Take the Fang--Howard envelope $\zeta^2=(b^3/2)z^2e^{-bz}$, for which $\langle z\rangle=3/b$. Since $\zeta'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}$,
\begin{equation}
\int_0^\infty\zeta'^2dz=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4},
\end{equation}
and the kinetic energy is $\hbar^2b^2/8m_z$. Depletion charge $N_{dep}$, lying far behind the layer, gives a uniform field and the energy $3e^2N_{dep}/(\varepsilon_0\varepsilon_sb)$.

The field of the electrons at $z$ comes from those beyond $z$, a fraction $Q=\int_z^\infty\zeta^2dz'=e^{-s}(1+s+s^2/2)$ with $s=bz$. Their Hartree potential obeys $V'=e^2nQ/(\varepsilon_0\varepsilon_s)$, $V(0)=0$. Integration by parts with $\zeta^2=-Q'$ gives
\begin{align}
\langle V\rangle&=\int_0^\infty V'Q\,dz=\frac{e^2n}{\varepsilon_0\varepsilon_sb}\int_0^\infty e^{-2s}\left(1+2s+2s^2+s^3+\tfrac{s^4}{4}\right)ds\nonumber\\
&=\frac{e^2n}{\varepsilon_0\varepsilon_sb}\left(\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}\right)=\frac{33e^2n}{16\varepsilon_0\varepsilon_sb}.
\end{align}
Half of this enters the energy per electron, so that each pair counts once. Setting the derivative with respect to $b$ to zero,
\begin{equation}
\frac{\hbar^2b}{4m_z}=\frac{e^2}{\varepsilon_0\varepsilon_sb^2}\left(3N_{dep}+\frac{33}{32}n\right)
\;\Rightarrow\;
b^3=\frac{12m_ze^2}{\hbar^2\varepsilon_0\varepsilon_s}\left(N_{dep}+\frac{11}{32}n\right).
\end{equation}
The layer therefore thins as $n$ grows. The electron's own image energy, exchange and correlation are neglected here.

\subsection{Bare charge}

A charge at $z=0$ produces a potential energy $w=Ae^{-q|z|}$. The jump of $\varepsilon\,dw/dz$ at the interface requires $(\varepsilon_s+\varepsilon_{ox})qA=e^2/\varepsilon_0$, so $A=C/q$. Averaging over the subband gives the bare element $CF/q$, with
\begin{equation}
F=\frac{b^3}{2}\int_0^\infty z^2e^{-(b+q)z}dz=\frac1{(1+x)^3},\qquad x=\frac qb .
\end{equation}

\subsection{Interaction between electrons}

For a source at $z'>0$ the potential energy in silicon is
\begin{equation}
w=\frac{e^2}{2\varepsilon_0\varepsilon_sq}\left[e^{-q|z-z'|}+\delta e^{-q(z+z')}\right],
\end{equation}
and in the oxide it is proportional to $e^{qz}$. Continuity of $w$ and of $\varepsilon\,dw/dz$ gives $\varepsilon_s(1-\delta)=\varepsilon_{ox}(1+\delta)$, hence $\delta=(\varepsilon_s-\varepsilon_{ox})/(\varepsilon_s+\varepsilon_{ox})$. The image term averages to $\delta F^2$. For the direct term $P$, take twice the region $z'=z+u>z$ and write $a=b+q$:
\begin{align}
P&=2\left(\frac{b^3}{2}\right)^2\int_0^\infty dz\,z^2e^{-2bz}\int_0^\infty du\,(z+u)^2e^{-au}\nonumber\\
&=\frac{b^6}{2}\int_0^\infty dz\,z^2e^{-2bz}\left(\frac{z^2}{a}+\frac{2z}{a^2}+\frac2{a^3}\right)\nonumber\\
&=\frac{b^6}{2}\left(\frac3{4b^5a}+\frac3{4b^4a^2}+\frac1{2b^3a^3}\right)=\frac{8+9x+3x^2}{8(1+x)^3}.
\end{align}
The averaged interaction is $CG/q$ with
\begin{equation}
G=\frac{\kappa}{\varepsilon_s}\left(P+\delta F^2\right),\qquad G(0)=\frac{\kappa}{\varepsilon_s}(1+\delta)=1 .
\end{equation}

\subsection{Screening}

A potential energy $U$ changes the electron density by $-\Pi U$, distributed as $\zeta^2$. This density acts back through $CG/q$:
\begin{equation}
U=\frac{CF}{q}-\frac{CG}{q}\Pi U\quad\Rightarrow\quad
U=\frac{CF}{q+CG\,\Pi(q,T)} .
\label{U}
\end{equation}
Thickness enters twice: $F$ weakens the contact with the charge, and $G$ weakens the screening.

\section{Why the density response grows, and why it stops}

First-order perturbation theory gives
\begin{equation}
\Pi=g\int\!\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}
=2g\,\mathcal P\!\!\int\!\frac{d^2k}{(2\pi)^2}\frac{f_{\mathbf k}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}},
\end{equation}
because the substitution $\mathbf k\to-\mathbf k-\mathbf q$ turns the second term into the first. The denominator is $(\hbar^2/2m)(q^2+2kq\cos\varphi)$. With $v=\tan(\varphi/2)$, $A=q^2$ and $B=2kq$,
\begin{equation}
\mathcal P\!\!\int_0^{2\pi}\!\frac{d\varphi}{A+B\cos\varphi}=\mathcal P\!\!\int_{-\infty}^{\infty}\!\frac{2\,dv}{(A+B)+(A-B)v^2}.
\end{equation}
For $A>B$ this is $2\pi/\sqrt{A^2-B^2}$. For $A<B$ the antiderivative is proportional to $\ln|(1+cv)/(1-cv)|$, with $c^2=(B-A)/(B+A)$. It vanishes at both ends, and the principal value cancels at the poles, so the integral is zero. Only states with $k<q/2$ contribute:
\begin{equation}
\Pi=\frac{2gm}{\pi\hbar^2}\int_0^{q/2}\frac{k\,f\,dk}{q\sqrt{q^2-4k^2}}
=D\int_0^1dt\,f\!\left(\frac{\hbar^2q^2(1-t^2)}{8m}\right),
\label{Pi}
\end{equation}
where $t=\sqrt{1-4k^2/q^2}$, so that $k\,dk=-(q^2/4)\,t\,dt$.

At long wavelength $\Pi=Df(0)$. The density is $n=D\int_0^\infty f\,dE=Dk_BT\ln(1+e^{\mu_c/k_BT})$, so $e^{\mu_c/k_BT}=e^{n/Dk_BT}-1$ and
\begin{equation}
\Pi(0,T)=\frac{D}{1+e^{-\mu_c/k_BT}}=D\left(1-e^{-n/Dk_BT}\right).
\end{equation}
For $n\ll Dk_BT$ this is $n/k_BT$: each added electron adds to the response. For $n\gg Dk_BT$ it is $D$: states near the band edge are full, and the density of states at the Fermi level does not depend on $n$. At $T=0$, equation~(\ref{Pi}) gives $\Pi=D$ for every $q\le2k_F$, which covers all elastic scattering at the Fermi level.

\section{From matrix element to mobility}

Uncorrelated charges add their rates. The golden rule, with $d^2k'=(m/\hbar^2)\,dE'd\theta$ and the factor $1-\cos\theta$ for the loss of forward momentum, gives
\begin{equation}
\frac1\tau=\frac{N_im}{\pi\hbar^3}\int_0^\pi d\theta\,U^2(q)(1-\cos\theta),\qquad q=2k\sin\frac\theta2 .
\label{rate}
\end{equation}
In a field $\mathcal E$ along $x$, the Boltzmann equation gives the deviation $e\mathcal E\tau v_xf'(E)$ from equilibrium. The angular average of $v_x^2$ is $E/m$, and $\int f\,dE=\int E(-f')\,dE$ by parts, so
\begin{equation}
\mu=\frac em\,\frac{\int_0^\infty E\,\tau(E)(-f')\,dE}{\int_0^\infty E(-f')\,dE}.
\end{equation}

Two limits for a layer of zero thickness ($F=G=1$) show what to expect.

\emph{No screening.} Here $U=C/q$ and $q^2=2k^2(1-\cos\theta)$, so $U^2(1-\cos\theta)=C^2/2k^2$ at every angle. Then
\begin{equation}
\frac1\tau=\frac{N_imC^2}{2\hbar^3k^2}=\frac{N_iC^2}{4\hbar E}.
\end{equation}
Fast carriers scatter less even from bare charges. The weighted mean of $E$ is $2k_BT$ for a dilute gas and $n/D$ for a degenerate one, so this mobility is first flat in $n$ and then proportional to it.

\emph{Strong screening.} For $q\ll C\Pi$, $U\to1/\Pi$ and, with $\Pi$ taken constant, $1/\tau=N_im/(\hbar^3\Pi^2)$. With $\Pi=n/k_BT$ the mobility would grow as $n^2$. This needs thermal wave vectors well below $Cn/k_BT$, which must itself stay well below $CD$. At 300~K the wave vector at $E=k_BT$ is $0.36\,\mathrm{nm^{-1}}$ and $CD=1.84\,\mathrm{nm^{-1}}$, so there is hardly room for this regime. In the full model the exponent $d\ln\mu/d\ln n$ rises only from 0.22 to 0.52 over the densities listed below; there the thinning of the layer also holds it down.

\section{How large}

The example takes $m=0.19\,m_0$, $m_z=0.916\,m_0$, $\varepsilon_s=11.7$, $\varepsilon_{ox}=3.9$, $N_{dep}=5\times10^{11}$ and $N_i=10^{11}\,\mathrm{cm^{-2}}$. Then $C=1.160$~eV\,nm, and the crossover density $Dk_BT$ at 300~K is $4.1\times10^{12}\,\mathrm{cm^{-2}}$, inside the usual inversion range. In the table $U$ is taken at $q=0.5\,\mathrm{nm^{-1}}$, and $\mu_{bare}$ is computed with $\Pi=0$.

\begin{center}
\begin{tabular}{cccccc}
$n$ & $\langle z\rangle$ & $\Pi(0)/D$ & $U$ & $\mu$ & $\mu_{bare}$\\
cm$^{-2}$ & nm & & eV\,nm$^2$ & \multicolumn{2}{c}{$10^3$ cm$^2$/Vs}\\
\hline
$10^{11}$ & 2.83 & 0.02 & 0.711 & 12.4 & 8.0\\
$10^{12}$ & 2.43 & 0.22 & 0.668 & 23.3 & 7.3\\
$3\times10^{12}$ & 1.99 & 0.52 & 0.564 & 32.1 & 7.0\\
$10^{13}$ & 1.45 & 0.91 & 0.439 & 52.0 & 8.6
\end{tabular}
\end{center}

At $3\times10^{12}\,\mathrm{cm^{-2}}$ the bare element is $1.160\times0.4232/0.5=0.982$~eV\,nm$^2$. The screening factor $1+CG\Pi/q=1.741$ reduces it to 0.564. A grid solution of Poisson's equation that includes the induced charge gives the same value to four digits.

From $10^{12}$ to $10^{13}\,\mathrm{cm^{-2}}$, at this $q$, the screening factor grows by $2.757/1.252=2.20$, but $F$ grows by $0.522/0.361=1.45$. The element falls only by the quotient, 1.52. At $q=0.79\,\mathrm{nm^{-1}}$ the two densities give equal $U$; at one and a half times that $q$ the denser gas has the larger element, because compression outweighs screening.

The mobility can be split by giving $\Pi$, the carrier energies and $b$ their high-density values one at a time. The factors depend on the order:
\begin{center}
\begin{tabular}{lcc}
 & changed first & changed last\\
\hline
screening & 2.85 & 2.51\\
carrier energy & 1.98 & 1.66\\
layer thickness & 0.47 & 0.42
\end{tabular}
\end{center}
With $\Pi$ frozen at its $10^{12}\,\mathrm{cm^{-2}}$ form and the other two changed, the mobility goes from 23.3 to $20.7\times10^3\,\mathrm{cm^2/Vs}$: it falls by 11\%. With the values of this example, the growth of screening turns a slight fall into a rise at 300~K. The sign of so small a change depends on $N_{dep}$: with more depletion charge the layer thins less as $n$ grows, and the mobility can rise even with $\Pi$ frozen.

At $10^{11}\,\mathrm{cm^{-2}}$ screening already raises the mobility by a factor 1.55, although it changes $U$ at $q=0.5\,\mathrm{nm^{-1}}$ by only 2\%. For bare charges $U^2(1-\cos\theta)=C^2F^2/2k^2$, and $F^2=(1+q/b)^{-6}$ favours small $q$. There even a dilute gas screens appreciably: most of the gain comes from $q$ up to about four times $C\Pi(0)=0.044\,\mathrm{nm^{-1}}$. These $q$ correspond to lengths of 5 to 25~nm, so a gate closer than this screens the same components and reduces the gain.

At 1~K the mobilities at $10^{12}$ and $10^{13}\,\mathrm{cm^{-2}}$ are 11.0 and $41.1\times10^3\,\mathrm{cm^2/Vs}$, a ratio of 3.74. Replacing $\Pi$ by the constant $D$ gives 3.67, so growth of $\Pi$ is not the cause. The cause is the larger wave vector. Write
\begin{equation}
\frac1U=\frac{q}{CF}+\Pi\frac GF,\qquad
\frac GF=\frac{\kappa}{\varepsilon_s}\left(1+\frac{9x}8+\frac{3x^2}8+\delta F\right).
\end{equation}
The first term has a slope in $q$ of at least $1/C=0.86$. The slope of $G/F$ in $x$ is smallest at $x=0$, where it is $\frac23(\frac98-\frac32)=-\frac14$. With $\Pi=D$ the second term therefore has a slope of at least $-D/4b$, which is above $-0.4$ for the values of $b$ here (both slopes in $\mathrm{eV^{-1}\,nm^{-1}}$). Hence $U$ falls with $q$, and by equation~(\ref{rate}) a larger $k_F$ lowers the rate at fixed thickness. Thinning works the other way but is weaker: with $\Pi=D$ the wave vector gives a factor 4.3 to 7.3 and the thickness a factor 0.50 to 0.86, depending on the order.

\section{What to do about it}

\begin{itemize}
\item Compare interfaces at equal $n$ and $T$. At fixed $n$ and $T$ the model gives $\mu\propto1/N_i$; at fixed gate voltage, a change of interface charge also changes $n$.
\item Use $\Pi(q,T)$ in equation~(\ref{U}). In the one-subband model at 300~K and $10^{12}\,\mathrm{cm^{-2}}$, the saturated value $D$ overstates the long-wavelength response by a factor $1/0.216\approx4.6$.
\item Keep $F$ and $G$ together, and let $b$ follow the density. Thinning the layer alone halves the mobility in the example.
\item Do not read a rise of mobility with density as a measure of screening alone; at low temperature the Born mobility rises even with $\Pi$ constant.
\end{itemize}

The mobilities are those set by interface charge alone. Phonons, roughness and higher subbands must be added before comparison with a measured total; at 300~K the higher subbands also let the density response grow beyond $D$ at high density, and they increase the mean distance from the interface. Linear screening is doubtful close to a charge, where the screened potential energy at 300~K is 3 to 4 times $k_BT$ at the densities of the table. At $10^{11}\,\mathrm{cm^{-2}}$ there is, in addition, only one electron per charge.

The Boltzmann description fails when $k_F$ times the mean free path is no longer large, so the 1~K results do not extend to a dilute, localized gas. At the other end, $10^{13}\,\mathrm{cm^{-2}}$ lies at the limit of one-subband occupation even at 1~K: the Fermi energy $n/D=63$~meV exceeds the Hartree spacing to the next subbands, about 50~meV, and is close to the spacing once exchange and correlation are included. The Born approximation needs something else: small phase shifts. At low temperature and small $k_F$, the first-order shift of the s wave has the magnitude $mU(0)/2\hbar^2=m/(2\hbar^2D)=\pi/4$, which is not small however long the mean free path. At $10^{12}$ and $10^{13}\,\mathrm{cm^{-2}}$ it is still 0.64 and 0.41. Beyond the Born approximation the rate also depends on the sign of the charge. For the same linearly screened potential, the full scattering series halves the low-temperature mobility at $10^{12}\,\mathrm{cm^{-2}}$ for attractive charges and raises it about 3.4-fold for repulsive ones, while changing the value at $10^{13}\,\mathrm{cm^{-2}}$ by less than 20\%. The ratio 3.7 then becomes about 7.5 or 1.25, so the Born value at $10^{12}\,\mathrm{cm^{-2}}$ gives only an order of magnitude. Correlated charges need a structure factor in equation~(\ref{rate}). The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
masses: in plane 0.19 m0, normal 0.916 m0
relative permittivity: Si 11.7, SiO2 3.9, mean 7.80
depletion charge density = 5.0e+11 cm^-2
interface charge density = 1.0e+11 cm^-2
kT at 300 K = 25.85 meV
C = 1.1599 eV nm
density of states D = 1.5874 eV^-1 nm^-2
crossover density D kT at 300 K = 4.104e+12 cm^-2
saturated screening wave vector C D = 1.8413 nm^-1
wave vector at energy kT, 300 K = 0.3591 nm^-1
U at n=3e12 cm^-2, q=0.5 nm^-1: formula 0.56395, Poisson grid 0.56393 eV nm^2
300 K: n(cm^-2), b(nm^-1), mean z(nm), Pi(0)/D, C Pi(0)(nm^-1)
  1e+11  1.0603  2.829  0.0241  0.0443
  3e+11  1.1040  2.717  0.0705  0.1298
  1e+12  1.2347  2.430  0.2163  0.3982
  3e+12  1.5061  1.992  0.5186  0.9549
  1e+13  2.0634  1.454  0.9126  1.6803
300 K, q=0.5 nm^-1: n(cm^-2), F, G, Pi/D, 1+CG Pi/q, U(eV nm^2)
  1e+11  0.3138  0.3705  0.0177  1.0242  0.7108
  3e+11  0.3261  0.3803  0.0525  1.0735  0.7046
  1e+12  0.3606  0.4080  0.1675  1.2516  0.6684
  3e+12  0.4232  0.4588  0.4384  1.7407  0.5639
  1e+13  0.5215  0.5408  0.8823  2.7571  0.4388
300 K mobility (cm^2/Vs): n(cm^-2), screened, bare, ratio, dln(screened)/dln(n)
  1e+11  12404.6  7993.1  1.552  0.218
  3e+11  16406.4  7788.3  2.107  0.284
  1e+12  23334.7  7333.4  3.182  0.290
  3e+12  32107.8  7005.7  4.583  0.311
  1e+13  52033.4  8640.4  6.022  0.517
U equal at n=1e12 and 1e13 cm^-2 for q = 0.7913 nm^-1
300 K mobility, L=1e12 and H=1e13 cm^-2 in screening,energy,thickness
  LLL: 23334.7 cm^2/Vs
  LLH: 10940.3 cm^2/Vs
  LHL: 46120.2 cm^2/Vs
  LHH: 20694.7 cm^2/Vs
  HLL: 66462.1 cm^2/Vs
  HLH: 31255.2 cm^2/Vs
  HHL: 123496.0 cm^2/Vs
  HHH: 52033.4 cm^2/Vs
total mobility ratio H/L = 2.230
  screening factor: changed first 2.848, last 2.514
  energy factor: changed first 1.976, last 1.665
  thickness factor: changed first 0.469, last 0.421
1 K: n(cm^-2), kF(nm^-1), Pi(kF)/D, mobility, mobility with Pi=D (cm^2/Vs)
  1e+12  0.1772  1.000000  10993.5  11197.3
  1e+13  0.5605  1.000000  41072.0  41094.5
1 K mobility ratio H/L: actual 3.736, with Pi=D 3.670
\end{verbatim}
